# Does the uniform double-well barrier set ferroelectric switching?: a numerical check

```python
"""Uniform reversal versus localized reversal of a ferroelectric film.

Result under test: the uniform barrier grows with film area, while a
nucleus has an area-independent barrier and walls move at lower fields.
The film is a square lattice of through-film columns. p is polarization
over its spontaneous value. Energy per cell layer, in well depths:
  sum (1-p^2)^2 - h p  +  c * sum over neighbours (p_i-p_j)^2
h = field energy P0*E*a^3 / well depth, c = (wall half-width / cell)^2.
Lateral edges are free. Path maxima are upper bounds on the true barrier.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import root

# ---------- inputs: rough values in the regime of lead titanate ----------
CELL = 0.4e-9            # m
P0 = 0.75                # C/m^2
DEPTH_EV = 0.10          # eV per cell
HALF_WIDTH = 0.25e-9     # m
THICKNESS = 10e-9        # m
SIDE = 100e-9            # m
FIELD = 1.0e8            # V/m
TEMPERATURE = 300.0      # K
ATTEMPT = 1.0e12         # 1/s
PULSE = 1.0e-6           # s
SCREENING = 0.01e-9      # m, both electrodes together, rough
CURIE = 750.0            # K, rough
BREAKDOWN = 3.0e8        # V/m, rough
ELECTRON_BARRIER = 1.0   # eV, rough

EV = const.e
STIFF = (HALF_WIDTH / CELL) ** 2
H_TO_MVCM = DEPTH_EV * EV / (P0 * CELL ** 3) / 1e8
H = FIELD / 1e8 / H_TO_MVCM
H_C = 8 / (3 * np.sqrt(3))
LAYERS = round(THICKNESS / CELL)
COLUMNS = round(SIDE / CELL) ** 2


def energy(p, h, c=STIFF):
    local = ((1 - p * p) ** 2 - h * p).sum((-2, -1))
    bonds = ((np.diff(p, axis=-1) ** 2).sum((-2, -1))
             + (np.diff(p, axis=-2) ** 2).sum((-2, -1)))
    return local + c * bonds


def gradient(p, h, c=STIFF):
    g = 4 * p * (p * p - 1) - h
    d = 2 * c * np.diff(p, axis=-1)
    g[..., 1:] += d
    g[..., :-1] -= d
    d = 2 * c * np.diff(p, axis=-2)
    g[..., 1:, :] += d
    g[..., :-1, :] -= d
    return g


def stationary(h):
    """Closed form: metastable state, barrier top, stable state."""
    angle = np.arccos(h / H_C) / 3
    shifts = np.array([2 * np.pi / 3, -2 * np.pi / 3, 0.0])
    return 2 / np.sqrt(3) * np.cos(angle + shifts)


def site_energy(p, h):
    return (1 - p * p) ** 2 - h * p


def relax(p, h, c=STIFF, growth=None, max_steps=12000):
    """Downhill flow; reports whether the reversed region grew."""
    rate = 1 / (11 + 16 * c)
    start = (p > 0).sum()
    for k in range(max_steps):
        g = gradient(p, h, c)
        p = p - rate * g
        if k % 50 == 0:
            if growth and (p > 0).sum() - start >= growth:
                return p, True
            if np.abs(g).max() < 1e-9:
                break
    return p, False


def from_mask(mask, h):
    low, _, high = stationary(h)
    return np.where(mask, high, low)


def wall_energy(h, c=STIFF, n=20):
    mask = (np.arange(n) < n // 2)[:, None]
    p, _ = relax(from_mask(mask, h), h, c)
    low, _, high = stationary(h)
    bulk = n // 2 * (site_energy(low, h) + site_energy(high, h))
    return energy(p, h, c) - bulk


def release_field(mask):
    """Smallest bracketed field that adds three reversed columns."""
    rest, _ = relax(from_mask(mask, 0.0), 0.0)
    low, high = 0.0, 0.98 * H_C
    assert relax(rest, high, growth=3)[1]
    for _ in range(10):
        middle = (low + high) / 2
        if relax(rest, middle, growth=3)[1]:
            high = middle
        else:
            low = middle
    return high


def respace(path, images):
    flat = path.reshape(len(path), -1)
    lengths = np.linalg.norm(np.diff(flat, axis=0), axis=1) + 1e-12
    s = np.concatenate([[0.0], np.cumsum(lengths)])
    target = np.linspace(0, s[-1], images)
    k = np.clip(np.searchsorted(s, target, side="right") - 1,
                0, len(s) - 2)
    t = ((target - s[k]) / (s[k + 1] - s[k]))[:, None]
    new = flat[k] * (1 - t) + flat[k + 1] * t
    return new.reshape((images,) + path.shape[1:])


def path_barrier(masks, h, images, rounds=300):
    """Relax a continuous path; return its highest point above the start."""
    states = from_mask(np.array(masks), h)
    states[0], _ = relax(states[0], h)
    states[-1], _ = relax(states[-1], h)
    path = respace(states, images)
    rate = 1 / (11 + 16 * STIFF)
    for _ in range(rounds):
        for _ in range(5):
            path[1:-1] -= rate * gradient(path[1:-1], h)
        path = respace(path, images)
    top = max(energy((1 - t) * path[:-1] + t * path[1:], h).max()
              for t in np.linspace(0, 1, 11))
    return top - energy(path[0], h)


def add_line(masks, cells):
    """Reverse the columns of one line, from its centre outwards."""
    last = len(cells) - 1
    for k in sorted(range(len(cells)), key=lambda q: abs(2 * q - last)):
        new = masks[-1].copy()
        new[cells[k]] = True
        masks.append(new)


def nucleus_masks(n, size):
    o = (n - size) // 2
    masks = [np.zeros((n, n), bool)]
    for m in range(size):
        add_line(masks, [(o + i, o + m) for i in range(m)])
        add_line(masks, [(o + m, o + j) for j in range(m + 1)])
    return masks


def wall_step_masks(nx=9, ny=14):
    first = np.zeros((nx, ny), bool)
    first[:4] = True
    masks = [first]
    add_line(masks, [(4, j) for j in range(ny)])
    return masks


# ---------- uniform reversal ----------
p_low, p_top, p_high = stationary(H)
assert np.allclose(np.sort(np.roots([4, 0, -4, -H]).real),
                   [p_low, p_top, p_high], atol=1e-9)
grid = np.linspace(-1.2, 1.2, 240001)
u = site_energy(grid, H)
left = grid < -0.5
middle = (grid > -0.5) & (grid < 0.5)
uniform = site_energy(p_top, H) - site_energy(p_low, H)
assert abs(u[middle].max() - u[left].min() - uniform) < 1e-7
slope = np.gradient(site_energy(grid, 0.0), grid)
assert abs(slope[(grid > -1) & (grid < 0)].max() - H_C) < 1e-6

# ---------- gradient and curvature at the uniform top ----------
rng = np.random.default_rng(1)
trial = rng.uniform(-1, 1, (4, 5))
push = rng.normal(size=(4, 5))
numeric = (energy(trial + 1e-5 * push, H)
           - energy(trial - 1e-5 * push, H)) / 2e-5
assert abs(numeric - (gradient(trial, H) * push).sum()) < 1e-6


def mode_curvatures(nx, ny):
    kx = np.pi * np.arange(nx) / nx
    ky = np.pi * np.arange(ny) / ny
    lap = 2 - np.cos(kx)[:, None] - np.cos(ky)[None, :]
    return 12 * p_top ** 2 - 4 + 4 * STIFF * lap


for shape in [(1, 2), (5, 5)]:
    size = shape[0] * shape[1]
    hess = np.zeros((size, size))
    for i in range(size):
        d = np.zeros(size)
        d[i] = 1e-5
        d = d.reshape(shape)
        hess[i] = ((gradient(p_top + d, H) - gradient(p_top - d, H))
                   / 2e-5).ravel()
    found = np.linalg.eigvalsh((hess + hess.T) / 2)
    assert np.allclose(found, np.sort(mode_curvatures(*shape).ravel()),
                       atol=1e-6)
    assert (found < 0).sum() >= 2
pair_modes = np.sort(mode_curvatures(1, 2).ravel())
n_side = round(SIDE / CELL)
unstable = (mode_curvatures(n_side, n_side) < 0).mean()

# ---------- walls ----------
smooth = wall_energy(0.0, c=9.0, n=60)
assert abs(smooth / (8 / 3 * 3.0) - 1) < 0.01
s_zero = wall_energy(0.0)
s_field = wall_energy(H)
sites = np.arange(-10, 11)
guess = np.tanh(sites * CELL / HALF_WIDTH)
centred = root(lambda q: gradient(q[:, None], 0.0).ravel(), guess,
               tol=1e-12).x
assert np.abs(gradient(centred[:, None], 0.0)).max() < 1e-8
assert abs(centred[10]) < 1e-6
s_site = energy(centred[:, None], 0.0)
pinning = s_site - s_zero
assert pinning > 0

straight = (np.arange(18) < 7)[:, None]
h_wall = release_field(straight)
kinked = np.zeros((11, 16), bool)
kinked[:5] = True
kinked[5, :8] = True
h_kink = release_field(kinked)
assert h_kink < h_wall < H_C
assert H < h_wall

# ---------- energy law of a reversed square ----------
gain = site_energy(p_low, H) - site_energy(p_high, H)
box = 14
square = {}
for m in range(5, 9):
    mask = np.zeros((box, box), bool)
    mask[3:3 + m, 3:3 + m] = True
    p, _ = relax(from_mask(mask, H), H)
    square[m] = energy(p, H) - box ** 2 * site_energy(p_low, H)
for m in range(5, 8):
    law = 4 * s_field - gain * (2 * m + 1)
    assert abs(square[m + 1] - square[m] - law) < 0.02
corner = square[8] - 32 * s_field + 64 * gain

# ---------- localized paths ----------
nucleus = path_barrier(nucleus_masks(13, 8), H, 200)
nucleus_big = path_barrier(nucleus_masks(16, 8), H, 200)
assert abs(nucleus_big / nucleus - 1) < 0.01
step_barrier = path_barrier(wall_step_masks(), H, 80)
h_near = 0.9 * h_wall
step_near = path_barrier(wall_step_masks(), h_near, 80)
rectangles = [2 * s_field * (m + n) - gain * m * n + corner
              for m in range(1, 9) for n in (m, m + 1)]
best = max(rectangles)
assert 0.8 * best < nucleus < 1.3 * (best + step_barrier)
assert 0 < step_near < step_barrier < nucleus < COLUMNS * uniform

# ---------- example and neglected effects ----------
film = LAYERS * DEPTH_EV
kt = const.k * TEMPERATURE / EV
reachable = kt * np.log(ATTEMPT * PULSE * COLUMNS)
naive_time = np.exp(DEPTH_EV / kt) / ATTEMPT
to_mj = DEPTH_EV * EV / CELL ** 2 * 1e3
depol = P0 * SCREENING / (const.epsilon_0 * THICKNESS)
e_d = 0.5 * P0 * depol * CELL ** 3 / (DEPTH_EV * EV)
r = np.roots([4, 0, -4 + 2 * e_d, -H])
assert np.abs(r.imag).max() < 1e-9
r = np.sort(r.real)
u_d = site_energy(r, H) + e_d * r ** 2
uniform_d = u_d[1] - u_d[0]
soft = (1 - TEMPERATURE / CURIE) ** 2
eps_r = 1 + P0 ** 2 * CELL ** 3 / (8 * DEPTH_EV * EV) / const.epsilon_0
tip = 2 * P0 * CELL ** 2
tip_ev = (0.6 * tip ** 2 / (4 * np.pi * const.epsilon_0 * eps_r
                            * CELL / 2) / EV)
phi = ELECTRON_BARRIER * EV
fn = (4 * np.sqrt(2 * const.m_e) * phi ** 1.5
      / (3 * const.hbar * const.e * FIELD))
crossover = const.h * ATTEMPT / (2 * np.pi * const.k)

print(f"cell edge: {CELL*1e9:.2f} nm; well depth: {DEPTH_EV:.2f} eV/cell")
print(f"polarization: {P0*100:.0f} uC/cm2")
print(f"wall half-width: {HALF_WIDTH*1e9:.2f} nm; stiffness c: {STIFF:.4f}")
print(f"film: {THICKNESS*1e9:.0f} nm thick, {SIDE*1e9:.0f} nm side")
print(f"layers: {LAYERS}; columns: {COLUMNS}")
print(f"applied field: {FIELD/1e8:.2f} MV/cm; reduced field h: {H:.4f}")
print(f"temperature: {TEMPERATURE:.0f} K; kT: {kt:.5f} eV")
print(f"attempt rate: {ATTEMPT:.1e} 1/s; pulse: {PULSE*1e6:.1f} us")
print(f"uniform states p: {p_low:.4f}, {p_top:.4f}, {p_high:.4f}")
print(f"uniform barrier per cell at field: {uniform*DEPTH_EV:.5f} eV")
print(f"uniform barrier, whole film: {uniform*film*COLUMNS:.4e} eV")
print(f"two-column curvatures at top: {pair_modes[0]:.3f}, "
      f"{pair_modes[1]:.3f} well depths")
print(f"unstable share of film modes at top: {unstable:.3f}")
print(f"smooth-wall test, w=3 cells: lattice {smooth:.4f}, "
      f"formula {8.0:.4f} well depths")
print(f"smooth-wall formula for example: "
      f"{8/3*np.sqrt(STIFF)*to_mj:.1f} mJ/m2")
print(f"lattice wall energy, bond-centred: {s_zero*to_mj:.1f} mJ/m2")
print(f"lattice wall energy, site-centred: {s_site*to_mj:.1f} mJ/m2")
print(f"straight-wall pinning barrier: {pinning*to_mj:.1f} mJ/m2")
print(f"barrier-free field, uniform: {H_C*H_TO_MVCM:.3f} MV/cm")
print(f"barrier-free field, straight wall: {h_wall*H_TO_MVCM:.3f} MV/cm")
print(f"barrier-free field, kink along its row: {h_kink*H_TO_MVCM:.3f} MV/cm")
print(f"field search resolution: {0.98*H_C/1024*H_TO_MVCM:.4f} MV/cm")
print(f"wall energy at field, s: {s_field*DEPTH_EV:.5f} eV/cell face")
print(f"energy gain per reversed cell: {gain*DEPTH_EV:.5f} eV")
print(f"corner energy of square: {corner*DEPTH_EV:.5f} eV/layer")
print(f"critical square side 2s/gain: {2*s_field/gain:.2f} cells")
print(f"square estimate 4s^2/gain: "
      f"{4*s_field**2/gain*DEPTH_EV:.4f} eV/layer")
print(f"highest rectangle with corners: {best*DEPTH_EV:.4f} eV/layer")
print(f"nucleus bound, 13x13 columns: {nucleus*DEPTH_EV:.4f} eV/layer")
print(f"nucleus bound, 16x16 columns: {nucleus_big*DEPTH_EV:.4f} eV/layer")
print(f"nucleus bound, full thickness: {nucleus*film:.2f} eV")
print(f"uniform/nucleus barrier ratio: {uniform*COLUMNS/nucleus:.0f}")
print(f"nucleus bound / uniform barrier per column: {nucleus/uniform:.1f}")
print(f"wall-step bound at field: {step_barrier*DEPTH_EV:.4f} eV/layer")
print(f"wall-step bound, full thickness: {step_barrier*film:.2f} eV")
print(f"higher field for wall step: {h_near*H_TO_MVCM:.3f} MV/cm")
print(f"wall-step bound there, full thickness: {step_near*film:.3f} eV")
print(f"barrier heat can cross in pulse: {reachable:.3f} eV")
print(f"false lifetime from per-cell depth: {naive_time*1e12:.1f} ps")
print(f"screening length, rough input: {SCREENING*1e9:.3f} nm")
print(f"depolarizing field: {depol/1e8:.3f} MV/cm")
print(f"uniform barrier with it: {uniform_d*film*COLUMNS:.3e} eV")
print(f"Curie temperature, rough input: {CURIE:.0f} K")
print(f"depth softening at 300 K, rough Landau estimate: factor {soft:.2f}")
print(f"model relative permittivity along film normal: {eps_r:.1f}")
print(f"tip charge of one-column nucleus: {tip/const.e:.2f} e")
print(f"tip charge self-energy if isotropic, rough: {tip_ev:.2f} eV")
print(f"electron barrier, rough input: {ELECTRON_BARRIER:.1f} eV")
print(f"electron tunnelling exponent at field, free mass: {fn:.1f}")
print(f"tunnelling crossover if barrier frequency = attempt rate: {crossover:.1f} K")
print(f"breakdown field, rough input: {BREAKDOWN/1e8:.1f} MV/cm")
print(f"applied/breakdown field: {FIELD/BREAKDOWN:.2f}")
print(f"uniform coercive/breakdown field, unsoftened well: "
      f"{H_C*H_TO_MVCM*1e8/BREAKDOWN:.2f}")
print("all tests passed")
```

Output:

```
cell edge: 0.40 nm; well depth: 0.10 eV/cell
polarization: 75 uC/cm2
wall half-width: 0.25 nm; stiffness c: 0.3906
film: 10 nm thick, 100 nm side
layers: 25; columns: 62500
applied field: 1.00 MV/cm; reduced field h: 0.2996
temperature: 300 K; kT: 0.02585 eV
attempt rate: 1.0e+12 1/s; pulse: 1.0 us
uniform states p: -0.9602, -0.0753, 1.0355
uniform barrier per cell at field: 0.07175 eV
uniform barrier, whole film: 1.1211e+05 eV
two-column curvatures at top: -3.932, -2.369 well depths
unstable share of film modes at top: 0.699
smooth-wall test, w=3 cells: lattice 7.9699, formula 8.0000 well depths
smooth-wall formula for example: 166.9 mJ/m2
lattice wall energy, bond-centred: 128.9 mJ/m2
lattice wall energy, site-centred: 171.4 mJ/m2
straight-wall pinning barrier: 42.5 mJ/m2
barrier-free field, uniform: 5.139 MV/cm
barrier-free field, straight wall: 2.189 MV/cm
barrier-free field, kink along its row: 0.546 MV/cm
field search resolution: 0.0049 MV/cm
wall energy at field, s: 0.12752 eV/cell face
energy gain per reversed cell: 0.05988 eV
corner energy of square: -0.09811 eV/layer
critical square side 2s/gain: 4.26 cells
square estimate 4s^2/gain: 1.0863 eV/layer
highest rectangle with corners: 0.9996 eV/layer
nucleus bound, 13x13 columns: 1.0663 eV/layer
nucleus bound, 16x16 columns: 1.0665 eV/layer
nucleus bound, full thickness: 26.66 eV
uniform/nucleus barrier ratio: 4205
nucleus bound / uniform barrier per column: 14.9
wall-step bound at field: 0.0602 eV/layer
wall-step bound, full thickness: 1.50 eV
higher field for wall step: 1.970 MV/cm
wall-step bound there, full thickness: 0.176 eV
barrier heat can cross in pulse: 0.643 eV
false lifetime from per-cell depth: 47.9 ps
screening length, rough input: 0.010 nm
depolarizing field: 0.847 MV/cm
uniform barrier with it: 9.461e+04 eV
Curie temperature, rough input: 750 K
depth softening at 300 K, rough Landau estimate: factor 0.36
model relative permittivity along film normal: 32.7
tip charge of one-column nucleus: 1.50 e
tip charge self-energy if isotropic, rough: 0.30 eV
electron barrier, rough input: 1.0 eV
electron tunnelling exponent at field, free mass: 68.3
tunnelling crossover if barrier frequency = attempt rate: 7.6 K
breakdown field, rough input: 3.0 MV/cm
applied/breakdown field: 0.33
uniform coercive/breakdown field, unsoftened well: 1.71
all tests passed
```
